# The hard thermal loop polarisation tensor

A weak electromagnetic field induces a current in a hot electron–positron plasma. The polarisation tensor is the linear coefficient that connects this current to the potential. We derive it for fields that vary slowly on the scale set by the temperature. At each **Predict**, work out an answer before reading on.

## 1. Premises and conventions

1. The charges are massless Dirac fermions of charge $q=-e$ and their antiparticles. They fill an infinite homogeneous medium in equilibrium at temperature $T$ and zero chemical potential.
2. They move independently in the mean potential $A^\mu=(\phi,\mathbf A)$, the sum of the applied and induced potentials. The current is kept to first order in $A^\mu$. This is the one-loop approximation, of order $e^2$, and it contains no collisions.
3. The field is soft: its frequency $\omega$ and wave number $k$ satisfy $|\omega|,k\ll T$. The **hard thermal loop** is defined as the term proportional to $T^2$ when $T\to\infty$ at fixed $\omega$ and $k$.

We use Heaviside–Lorentz units with $\hbar=c=k_B=1$, so that $e^2=4\pi\alpha$ with $\alpha$ the fine-structure constant. The metric is $g^{\mu\nu}=\mathrm{diag}(1,-1,-1,-1)$, and the plasma is at rest, with four-velocity $u^\mu=(1,\mathbf 0)$. Bold letters are three-vectors.

Fields vary as $e^{-i\omega t+i\mathbf k\cdot\mathbf r}$, with $K^\mu=(\omega,\mathbf k)$, $K^2=\omega^2-k^2$ and $x=\omega/k$. We take $\mathrm{Im}\,\omega>0$, so that the perturbation vanishes in the remote past and the response is retarded. Real frequencies are reached from above at the end.

The sign of the tensor is fixed by writing the induced current $j^\mu=(\rho,\mathbf j)$ as

$$j^\mu=-\Pi^{\mu\nu}A_\nu . \tag{1}$$

With this metric $\Pi_{00}=\Pi^{00}$, and a positive static $\Pi_{00}$ means that a positive potential attracts negative charge.

## 2. The fermion loop

Write $\alpha^\mu=\gamma^0\gamma^\mu=(1,\boldsymbol\alpha)$ for the Dirac matrices of the current. The one-particle Hamiltonian is $H=\boldsymbol\alpha\cdot\mathbf p+V$, with $V=q\,\alpha^\mu A_\mu$. The free part has energies $E=sp$, where $p=|\mathbf p|$ and $s=\pm1$. Each energy is doubly degenerate, with projector

$$\Lambda_s(\mathbf p)=\tfrac12\left(1+s\,\boldsymbol\alpha\cdot\mathbf p/p\right).$$

In equilibrium a state of energy $E$ has occupation $f(E)=1/(e^{E/T}+1)$. The field connects a state $a$, of momentum $\mathbf p$ and energy $E_a=sp$, to a state $b$, of momentum $\mathbf p+\mathbf k$ and energy $E_b=s'|\mathbf p+\mathbf k|$.

> **Predict.** How does the response of this pair of states depend on their occupations $f_a$ and $f_b$? What happens if the two are equal?

The many-body Hamiltonian is quadratic in the fermion field, so the one-body density matrix obeys $i\,\partial_t\hat f=[H,\hat f]$. To first order in $V$,

$$\omega\,\delta f_{ba}=(E_b-E_a)\,\delta f_{ba}+(f_a-f_b)V_{ba},$$

and therefore

$$\delta f_{ba}=\frac{f_a-f_b}{\omega+E_a-E_b}\,V_{ba}.$$

Equally occupied states give no response. The current is the sum of $q\,(\alpha^\mu)_{ab}\,\delta f_{ba}$ over all pairs. The spin sums turn into projectors, and comparison with (1) gives

$$\Pi^{\mu\nu}=-e^2\int\!\frac{d^3p}{(2\pi)^3}\sum_{s,s'}\frac{f_a-f_b}{\omega+E_a-E_b}\,\mathrm{tr}\!\left[\Lambda_s(\mathbf p)\,\alpha^\mu\Lambda_{s'}(\mathbf p+\mathbf k)\,\alpha^\nu\right]. \tag{2}$$

This is the one-loop tensor: a closed fermion line with two photon vertices. Terms with $s=s'$ describe scattering of particles already present, and terms with $s=-s'$ describe pair creation and annihilation.

## 3. Separating the thermal part

> **Predict.** The negative-energy states are filled even at $T=0$. How can the temperature dependence of (2) be isolated?

Let $n(p)=1/(e^{p/T}+1)$. Since $f(-p)=1-n(p)$, both signs of the energy are covered by

$$f(sp)=\theta(-s)+s\,n(p),$$

where $\theta$ is the unit step. Equation (2) is linear in the occupations, so it splits into a vacuum part, from $\theta$, and a thermal part $\Pi_{\rm th}^{\mu\nu}$, from $n$. We renormalise the vacuum part by a prescription independent of $T$. It then contributes nothing to the coefficient of $T^2$. The thermal part converges at large momentum because $n$ falls exponentially, so we may shift its integration variable.

Take first the term containing $f_a$, and set $P^\mu=(sp,\mathbf p)$, so that $P^2=0$. Denote $\gamma^\mu P_\mu$ by $\gamma\!\cdot\!P$. The projector is

$$\Lambda_s(\mathbf p)=\frac{(\gamma\!\cdot\!P)\,\gamma^0}{2sp}.$$

The sum over $s'$ is the spectral representation of an inverse matrix:

$$\sum_{s'}\frac{\Lambda_{s'}(\mathbf p+\mathbf k)}{\omega+E_a-E_b}=\left[\omega+E_a-\boldsymbol\alpha\cdot(\mathbf p+\mathbf k)\right]^{-1}=\frac{\gamma\!\cdot\!(P+K)\,\gamma^0}{(P+K)^2}.$$

Each $\gamma^0$ cancels the one in the neighbouring $\alpha^\mu$ or $\alpha^\nu$. What remains is the trace of four Dirac matrices,

$$N^{\mu\nu}(P,Q)=\mathrm{tr}\left[(\gamma\!\cdot\!P)\gamma^\mu(\gamma\!\cdot\!Q)\gamma^\nu\right]=4\left(P^\mu Q^\nu+P^\nu Q^\mu-g^{\mu\nu}P\!\cdot\!Q\right),$$

with $Q=P+K$. The sign $s$ in the occupation cancels the sign $s$ in the projector. This term therefore contributes $(n/2p)\,N^{\mu\nu}(P,P+K)/(P+K)^2$ to the integrand.

In the term containing $f_b$, rename $\mathbf p+\mathbf k$ as $\mathbf p$ and use $-1/(\omega+E_a-E_b)=1/(E_b-\omega-E_a)$. The same steps give the same expression with $K\to-K$.

Finally, for the negative-energy states substitute $\mathbf p\to-\mathbf p$. This turns $P$ into $-(p,\mathbf p)$ and interchanges the two terms, so positrons contribute as much as electrons. From now on $P^\mu=(p,\mathbf p)$, and

$$\Pi_{\rm th}^{\mu\nu}=-e^2\int\!\frac{d^3p}{(2\pi)^3}\,\frac{n(p)}{p}\left[\frac{N^{\mu\nu}(P,P+K)}{K^2+2P\!\cdot\!K}+\frac{N^{\mu\nu}(P,P-K)}{K^2-2P\!\cdot\!K}\right]. \tag{3}$$

## 4. Combining the two denominators

> **Predict.** For $p\sim T$, each fraction in (3) is of order $T/k$. Counting powers suggests $\Pi\sim e^2T^3/k$. Does such a term survive?

It does not, because the leading parts $\pm4P^\mu P^\nu/(P\!\cdot\!K)$ have opposite signs. To find what is left, define $B^{\mu\nu}=P^\mu K^\nu+P^\nu K^\mu-g^{\mu\nu}P\!\cdot\!K$. Because $P^2=0$, the numerators are $4(2P^\mu P^\nu\pm B^{\mu\nu})$. Over a common denominator the square bracket in (3) becomes

$$16\,\frac{K^2P^\mu P^\nu-(P\!\cdot\!K)B^{\mu\nu}}{(K^2)^2-4(P\!\cdot\!K)^2}.$$

Now write $P^\mu=p\,v^\mu$, where $v^\mu=(1,\mathbf v)$ and $\mathbf v$ is a unit vector. Let $\langle\cdots\rangle$ be the average over its directions, so that $\int d^3p/(2\pi)^3=\int p^2dp\,\langle\cdots\rangle/2\pi^2$. Then

$$\Pi_{\rm th}^{\mu\nu}=\frac{2e^2}{\pi^2}\int_0^\infty\! dp\;p\,n(p)\left\langle\frac{M^{\mu\nu}}{(v\!\cdot\!K)^2-(K^2/2p)^2}\right\rangle, \tag{4}$$

with

$$M^{\mu\nu}=K^2v^\mu v^\nu-(v\!\cdot\!K)\left(v^\mu K^\nu+v^\nu K^\mu\right)+(v\!\cdot\!K)^2g^{\mu\nu}. \tag{5}$$

Premise 3 has not yet been used in (4). Two contractions of (5) will be needed. The first is

$$K_\mu M^{\mu\nu}=K^2(v\!\cdot\!K)v^\nu-(v\!\cdot\!K)^2K^\nu-(v\!\cdot\!K)K^2v^\nu+(v\!\cdot\!K)^2K^\nu=0. \tag{6}$$

The second follows from $v^2=0$ and $g^\mu{}_\mu=4$:

$$M^\mu{}_\mu=2(v\!\cdot\!K)^2. \tag{7}$$

## 5. The hard thermal loop limit

> **Predict.** Substitute $p=Ty$ in (4). Which term disappears as $T\to\infty$, and what happens to the radial and angular integrals?

The measure becomes $T^2\,y\,dy/(e^y+1)$. The recoil term $K^2/2p=K^2/2Ty$ tends to zero at every $y>0$, and the two integrals then separate.

Small $y$ needs a check, since the recoil term grows there. The denominator of (4) is the product of the two factors

$$v\!\cdot\!K\pm\frac{K^2}{2p}=\pm\frac{(p\pm\omega-r_\pm)(p\pm\omega+r_\pm)}{2p},\qquad r_\pm=|\mathbf p\pm\mathbf k|.$$

Both brackets in the numerator have modulus at least $\mathrm{Im}\,\omega$. Their sum is $2(p\pm\omega)$, so the larger has modulus at least $|p\pm\omega|\ge p\,\mathrm{Im}\,\omega/|\omega|$. Each factor is thus at least $(\mathrm{Im}\,\omega)^2/2|\omega|$ in modulus, whatever the value of $p$. The angular average is bounded uniformly, and the dominated convergence theorem lets us take the limit under the integral.

Expanding the Fermi function in powers of $e^{-y}$ gives the radial integral,

$$\int_0^\infty\frac{y\,dy}{e^y+1}=\sum_{l=1}^\infty\frac{(-1)^{l+1}}{l^2}=\frac{\pi^2}{12}.$$

Its weight lies at $y$ of order one, that is, at "hard" loop momenta $p\sim T$. The prefactor of the angular average is $e^2T^2/6$. We define the **Debye mass** by

$$m_D^2=\frac{e^2T^2}{3}, \tag{8}$$

and from here on $\Pi^{\mu\nu}$ denotes the hard thermal loop:

$$\Pi^{\mu\nu}=\frac{m_D^2}{2}\left\langle\frac{K^2v^\mu v^\nu}{(v\!\cdot\!K)^2}-\frac{v^\mu K^\nu+v^\nu K^\mu}{v\!\cdot\!K}+g^{\mu\nu}\right\rangle. \tag{9}$$

Rescaling $K$ leaves (9) unchanged. The tensor therefore depends on $\omega$ and $k$ through their ratio $x$. By (6) and (7) it satisfies

$$K_\mu\Pi^{\mu\nu}=0,\qquad \Pi^\mu{}_\mu=m_D^2. \tag{10}$$

## 6. Evaluating the components

> **Predict.** A symmetric tensor in four dimensions has ten components. How many are independent here?

Two are. Put $\mathbf k$ along the $z$ axis. Averaging over the azimuth of $\mathbf v$ removes every off-diagonal component except $\Pi^{03}=\Pi^{30}$ and makes $\Pi^{11}=\Pi^{22}$. We define the transverse function by $\Pi^{11}=\Pi^{22}=-\Pi_T$.

Transversality, the first relation in (10), reads $\omega\,\Pi^{0\nu}=k\,\Pi^{3\nu}$. Hence

$$\Pi^{03}=x\,\Pi_{00},\qquad \Pi^{33}=x^2\,\Pi_{00}, \tag{11}$$

and the trace relation becomes

$$(1-x^2)\,\Pi_{00}+2\,\Pi_T=m_D^2. \tag{12}$$

One angular integration now determines the whole tensor. Let $\xi$ be the cosine of the angle between $\mathbf v$ and $\mathbf k$. Then $v\!\cdot\!K=k(x-\xi)$, and the average is $\frac12\int_{-1}^1d\xi$. The required integrals are

$$\left\langle\frac1{x-\xi}\right\rangle=\frac L2,\qquad\left\langle\frac1{(x-\xi)^2}\right\rangle=\frac1{x^2-1},\qquad L=\ln\frac{x+1}{x-1}.$$

The first integral also fixes the branch: $L$ is analytic off the segment $-1\le x\le1$ and real for $x>1$. The $00$ component of (9) is

$$\Pi_{00}=\frac{m_D^2}{2}\left[\frac{x^2-1}{x^2-1}-2x\,\frac L2+1\right].$$

Simplifying, and inserting the outcome in (12), we reach the result:

$$\boxed{\;\Pi_{00}=m_D^2\left[1-\frac{xL}{2}\right],\qquad \Pi_T=\frac{m_D^2}{2}\left[x^2+\frac{x(1-x^2)L}{2}\right]\;} \tag{13}$$

It holds under premises 1–3: massless charges in equilibrium at zero chemical potential, linear response at one loop, and $|\omega|,k\ll T$.

## 7. Gauge independence

> **Predict.** Equation (1) contains the potential. Can the induced current change under a gauge transformation?

A gauge transformation adds to $A_\nu$ a term proportional to $K_\nu$. The tensor is symmetric and transverse, so $\Pi^{\mu\nu}K_\nu=0$ and the current is unchanged. The same property gives charge conservation, $K_\mu j^\mu=0$.

We can display this by eliminating the potential. The electric field is $\mathbf E=i\omega\mathbf A-i\mathbf k\phi$. Equations (1) and (11) give $\rho=-\Pi_{00}(\phi-xA_z)$ and $\mathbf j_T=-\Pi_T\mathbf A_T$. Here $A_z$ is the component of $\mathbf A$ along $\mathbf k$, and the subscript $T$ marks the perpendicular part. Therefore

$$\rho=-\frac{i\,\Pi_{00}}{k}E_z,\qquad j_z=-\frac{i\omega\,\Pi_{00}}{k^2}E_z,\qquad \mathbf j_T=\frac{i\,\Pi_T}{\omega}\mathbf E_T. \tag{14}$$

A gauge-fixing parameter enters the Feynman rules through the photon propagator. The loop (2) contains no photon propagator, so (13) is independent of that parameter as well.

## 8. The same tensor from the Vlasov equation

> **Predict.** The limit of section 5 removed the recoil of the hard particles. Which classical description should reproduce the result?

Consider classical charges moving at the speed of light, with no collisions. There are four species: two spin states for each of the charges $q=\pm e$. Each has the equilibrium distribution $n(p)$, and its full distribution $F$ obeys the Vlasov equation

$$\partial_tF+\mathbf v\cdot\nabla F+q\,(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf p}F=0.$$

Put $F=n+\delta F$ and linearise. The gradient $\nabla_{\mathbf p}n=\mathbf v\,n'(p)$ is parallel to $\mathbf v$, so the magnetic force drops out:

$$-i\,(v\!\cdot\!K)\,\delta F+q\,n'\,\mathbf E\cdot\mathbf v=0.$$

With $\mathbf k\cdot\mathbf v=\omega-v\!\cdot\!K$, the field term is $\mathbf E\cdot\mathbf v=i\left[(v\!\cdot\!K)\phi-\omega\,v^\nu A_\nu\right]$. Thus

$$\delta F=q\,n'(p)\left[u^\nu-\frac{\omega\,v^\nu}{v\!\cdot\!K}\right]A_\nu.$$

The current is $\sum q\int d^3p\,v^\mu\,\delta F/(2\pi)^3$, summed over the species. Each species contributes with $q^2=e^2$. An integration by parts gives the radial factor,

$$-\frac{4e^2}{2\pi^2}\int_0^\infty p^2\,n'\,dp=\frac{4e^2}{\pi^2}\int_0^\infty p\,n\,dp=\frac{e^2T^2}{3}=m_D^2.$$

Using $\langle v^\mu\rangle=u^\mu$ and the definition (1), we find

$$\Pi_V^{\mu\nu}=m_D^2\left[u^\mu u^\nu-\omega\left\langle\frac{v^\mu v^\nu}{v\!\cdot\!K}\right\rangle\right]. \tag{15}$$

> **Predict.** Expression (15) has a simple pole under the average, while (9) has a double pole. What is the shortest proof that they are equal?

By section 6, a symmetric, transverse tensor with this axial symmetry is fixed by its $00$ component and its trace. Tensor (15) is transverse, since $K_\mu\Pi_V^{\mu\nu}=m_D^2\,\omega\,(u^\nu-\langle v^\nu\rangle)=0$. Its trace is $m_D^2$, since $u^2=1$ and $v^2=0$. Its $00$ component is $m_D^2(1-xL/2)$.

All three properties agree with (10) and (13), so $\Pi_V^{\mu\nu}=\Pi^{\mu\nu}$. The hard thermal loop is identical to the collisionless Vlasov response of massless charges with a Fermi–Dirac equilibrium distribution.

## 9. Real frequencies: absorption, screening and waves

> **Predict.** For which real $x$ can the plasma absorb energy from the field?

The denominator $x-\xi$ vanishes when $\omega=\mathbf k\cdot\mathbf v$, which requires $|x|\le1$. For $|x|<1$ the pole contributes $-i\pi\delta(x-\xi)$ to $1/(x+i0-\xi)$, and

$$L=\ln\frac{1+x}{1-x}-i\pi .$$

Equation (13) then gives

$$\mathrm{Im}\,\Pi_{00}=\frac\pi2\,m_D^2\,x,\qquad \mathrm{Im}\,\Pi_T=-\frac\pi4\,m_D^2\,x(1-x^2). \tag{16}$$

By (14), the mean power absorbed per unit volume is

$$\tfrac12\mathrm{Re}(\mathbf j\cdot\mathbf E^*)=\frac{\omega\,\mathrm{Im}\,\Pi_{00}}{2k^2}|E_z|^2-\frac{\mathrm{Im}\,\Pi_T}{2\omega}|\mathbf E_T|^2.$$

Both terms are positive for $0<x<1$, so the opposite signs in (16) both describe absorption. This is Landau damping. For $x>1$ both functions are real and the absorbed power vanishes.

In the static limit $xL\to0$, so $\Pi_{00}\to m_D^2$ and $\Pi_T\to0$. Gauss's law with an external charge density gives $\phi=\rho_{\rm ext}/(k^2+m_D^2)$. For a point charge $Q$ the Fourier transform is $Q\,e^{-m_Dr}/4\pi r$. Static electric fields are screened over the length $1/m_D$, while static magnetic fields are not screened by (13).

Without external sources, Gauss's law $ikE_z=\rho$ and the wave equation $(k^2-\omega^2)\mathbf A_T=\mathbf j_T$ have nonzero solutions when

$$k^2+\Pi_{00}=0\quad\text{(longitudinal)},\qquad \omega^2=k^2+\Pi_T\quad\text{(transverse)}. \tag{17}$$

To count the solutions with $x>1$, expand (15) in powers of $\xi/x$ and use $\langle\xi^{2l}\rangle=1/(2l+1)$:

$$\Pi_{00}=-m_D^2\sum_{l=1}^\infty\frac{x^{-2l}}{2l+1},\qquad \Pi_T=m_D^2\sum_{l=0}^\infty\frac{x^{-2l}}{(2l+1)(2l+3)}.$$

As $x$ runs from $1$ to infinity, $\Pi_{00}$ rises monotonically from $-\infty$ to $0$. Over the same range $\Pi_T$ falls from $m_D^2/2$ to $m_D^2/3$, while $\omega^2-k^2=k^2(x^2-1)$ rises from zero without bound. Each equation in (17) therefore has one root with $x>1$ for every $k>0$. As $k\to0$, the first term of each series gives the same limit, the plasma frequency $\omega_p=m_D/\sqrt3$.

## 10. Numerical illustration

Take a pair plasma at $T$ = 10 MeV, modelled with massless charges as in premise 1, and a field with $k=m_D$. With $1/\alpha$ = 137.036 we have $e^2$ = 0.0917. Equation (8) gives $m_D$ = 1.748 MeV, so that $k/T$ = 0.175. The screening length is $\hbar c/m_D$ = 1.13 × 10⁻¹³ m, and the plasma frequency is $\omega_p$ = 1.01 MeV.

> **Predict.** Give the signs of the real and imaginary parts of $\Pi_{00}$ below and above $x=1$ before reading the table.

Equations (13) and (16) give the following values, all in MeV².

| $x$ | $\mathrm{Re}\,\Pi_{00}$ | $\mathrm{Im}\,\Pi_{00}$ | $\mathrm{Re}\,\Pi_T$ | $\mathrm{Im}\,\Pi_T$ |
|---|---|---|---|---|
| 0 | 3.06 | 0 | 0 | 0 |
| 0.5 | 2.22 | 2.40 | 0.697 | −0.900 |
| 2 | −0.301 | 0 | 1.08 | 0 |

The effect of the finite ratio $k/T$ on the thermal part can be measured at the imaginary frequency $x=i$, where the integrand of (4) has no poles. There $L=-i\pi/2$, and (13) gives $\Pi_{00}=m_D^2(1-\pi/4)$. Integrating (4) numerically with $M^{00}=-k^2(1-\xi^2)$ and the recoil term retained gives 0.983 times this value.

For $k=m_D$ the wave conditions (17) reduce to

$$xL=4\quad\text{(longitudinal)},\qquad x^2+\frac{x(x^2-1)L}{2}=2\quad\text{(transverse)}.$$

The longitudinal root is $x$ = 1.044, or $\omega$ = 1.826 MeV. The transverse root is $x$ = 1.186, or $\omega$ = 2.073 MeV. Both phase velocities exceed the speed of the particles, so neither wave meets the resonance $\omega=\mathbf k\cdot\mathbf v$, and both are undamped in the hard thermal loop approximation.